**Detailed balance of electron-impact rate coefficients**

For Maxwellian electrons of temperature $T$ (in energy units), the program tests $q_{lu}/q_{ul}=(g_u/g_l)e^{-\Delta/T}$. Here $q_{lu}$ and $q_{ul}$ are the excitation and de-excitation rate coefficients, $g_l$ and $g_u$ the statistical weights, and $\Delta$ the level gap. Cross sections come from a nine-channel model scattering problem, whose interior solution is compared with direct integration of the radial equations. The program asserts reciprocity of the cross sections and agreement of separately integrated rates with the law at 20, 30 and 50 eV. It also asserts that broken time reversal spoils the balance when three levels are open but not when two are, and that the ratio depends on the target for a non-Maxwellian distribution. Time evolution of the rate equations confirms the Boltzmann limit without radiation and the two-level population formula with it. At 30 eV the coefficient ratio is 0.1405, while radiative decay holds the model's population ratio at $1.15\times10^{-3}$.

## Numerical check

```python
# RESULT UNDER TEST: for Maxwellian electrons of temperature T (energy units),
#   q_lu / q_ul = (g_u / g_l) * exp(-gap / T),
# q_lu, q_ul: excitation and de-excitation rate coefficients between a lower
# level l and an upper level u; g_l, g_u: statistical weights; gap: E_u - E_l.
# The ion populations do not enter. The cross sections come from a model
# scattering problem: s-wave electrons, a coupled spherical well, three levels.
# Hartree atomic units are used inside; printed values carry their own units.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import block_diag, expm
from scipy.special import gamma

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0]
TIME_AU = const.physical_constants["atomic unit of time"][0]
RATE_CM3_S = BOHR**3 / TIME_AU * 1e6      # atomic unit of rate coefficient

# ---- inputs: rough values for a laser-produced tin plasma, model target ----
wavelength_nm = 13.5
temperature_ev = 30.0
density_cm3 = 5e18
decay_rate = 1e12                         # 1/s
ion_charge = 10
laser_um, laser_w_cm2 = 10.6, 1e10
third_level_ev = 110.0
well_radius = 1.5                         # Bohr radii
well_depth = 3.0                          # Hartree
coupling_scale = 0.8                      # Hartree
weights = np.array([1, 3, 5])
LOW, UP, THIRD = 0, 1, 2

gap_ev = const.h * const.c / (wavelength_nm * 1e-9) / const.e
levels = np.array([0.0, gap_ev, third_level_ev]) / HARTREE_EV
gap = levels[UP] - levels[LOW]
temperature = temperature_ev / HARTREE_EV
channel_energy = np.repeat(levels, weights)
n_channels = len(channel_energy)
ends = np.cumsum(weights)
block = [slice(e - g, e) for e, g in zip(ends, weights)]


def make_potential(seed):
    """Real symmetric well: attraction plus random channel coupling."""
    r = np.random.default_rng(seed).normal(size=(n_channels, n_channels))
    return coupling_scale * (r + r.T) / np.sqrt(2) - well_depth * np.eye(n_channels)


def log_derivative(total, potential):
    """Matrix u'(a) u(a)^-1 of the regular solution inside the well."""
    w, vec = np.linalg.eigh(2 * (np.diag(total - channel_energy) - potential))
    s = np.sqrt(w + 0j)
    return (vec * (s / np.tan(s * well_radius))) @ vec.conj().T


def s_matrix(total, potential):
    """Flux-normalized S[final, initial]; closed channels decay outside."""
    y = log_derivative(total, potential)
    k = np.sqrt(2 * (total - channel_energy) + 0j)
    outgoing = np.exp(1j * k * well_radius) / np.sqrt(k)
    incoming = np.exp(-1j * k * well_radius) / np.sqrt(k)
    return np.linalg.solve(np.diag(1j * k * outgoing) - y * outgoing,
                           np.diag(-1j * k * incoming) - y * incoming)


def strength(total, start, end, potential):
    """Sum of transition probabilities over initial and final sublevels."""
    s = s_matrix(total, potential)
    return np.sum(np.abs(s[block[end], block[start]])**2)


def cross_section(incident, start, end, potential):
    omega = strength(levels[start] + incident, start, end, potential)
    return np.pi * omega / (weights[start] * 2 * incident)


def rate(start, end, distribution, potential):
    """Integral of speed * cross section * distribution, taken over speed."""
    base = max(levels[start], levels[end])
    edges = [base] + [x for x in levels if x > base + 1e-12]
    edges += [levels[THIRD] + 3, levels[THIRD] + 15, base + 80]
    speeds = np.sqrt(2 * (np.array(edges) - levels[start]))

    def integrand(v):
        e = v * v / 2
        return v * v * cross_section(e, start, end, potential) * distribution(e)
    return sum(quad(integrand, a, b, epsabs=1e-13, epsrel=1e-8, limit=200)[0]
               for a, b in zip(speeds[:-1], speeds[1:]))


def maxwellian(t):
    return lambda e: 2 / np.sqrt(np.pi) * t**-1.5 * np.sqrt(e) * np.exp(-e / t)


def flattened_parts(m):
    """Norm and energy scale of exp(-(speed)^m) shapes of mean energy 1.5 T."""
    scale = 1.5 * temperature * gamma(3 / m) / gamma(5 / m)
    return (m / 2) / (scale**1.5 * gamma(3 / m)), scale


def flattened(m, shift=0.0):
    norm, scale = flattened_parts(m)
    return lambda e: norm * np.sqrt(e) * np.exp(-((e + shift) / scale)**(m / 2))


def close(a, b, tolerance):
    return abs(a - b) <= tolerance * abs(b)


target = make_potential(1)
other_target = make_potential(2)

# ---- scattering solver against direct integration of the radial equation ----
test_total = 200 / HARTREE_EV
q_matrix = 2 * (np.diag(test_total - channel_energy) - target)


def radial(_, state):
    u, du = state.reshape(2, n_channels, n_channels)
    return np.concatenate([du.ravel(), (-q_matrix @ u).ravel()])


start_state = np.concatenate([np.zeros(n_channels**2), np.eye(n_channels).ravel()])
end_state = solve_ivp(radial, (0, well_radius), start_state, method="DOP853",
                      rtol=1e-11, atol=1e-12).y[:, -1]
u_end, du_end = end_state.reshape(2, n_channels, n_channels)
y_closed = log_derivative(test_total, target)
assert np.allclose(y_closed @ u_end, du_end, rtol=1e-6, atol=1e-6)
s_test = s_matrix(test_total, target)
assert np.allclose(s_test.conj().T @ s_test, np.eye(n_channels), atol=1e-9)
assert np.allclose(s_test, s_test.T, atol=1e-9)

# ---- reciprocity of cross sections at equal total energy ----
sample_ev = np.array([100.0, 150.0, 300.0])
sample_sigma = []
for e_ev in sample_ev:
    e_in = e_ev / HARTREE_EV
    up_sigma = cross_section(e_in, LOW, UP, target)
    down_sigma = cross_section(e_in - gap, UP, LOW, target)
    assert close(weights[LOW] * e_in * up_sigma,
                 weights[UP] * (e_in - gap) * down_sigma, 1e-8)
    sample_sigma.append((up_sigma, down_sigma))

# ---- complex sublevel basis: elements differ, level sums agree ----
rng = np.random.default_rng(3)
rotation = block_diag(*[np.linalg.qr(rng.normal(size=(g, g))
                        + 1j * rng.normal(size=(g, g)))[0] for g in weights])
s_rot = s_matrix(test_total, rotation.conj().T @ target @ rotation)
p_up = np.abs(s_rot[block[UP], block[LOW]])**2
p_down = np.abs(s_rot[block[LOW], block[UP]].T)**2
element_asymmetry = np.max(np.abs(p_up - p_down)) / np.max(p_up)
assert element_asymmetry > 1e-2
assert close(p_up.sum(), p_down.sum(), 1e-8)

# ---- broken time reversal: balance survives only with two open levels ----
r = rng.normal(size=(n_channels, n_channels))
broken = target + 1j * coupling_scale * (r - r.T) / np.sqrt(2)


def asymmetry(total_ev):
    a = strength(total_ev / HARTREE_EV, LOW, UP, broken)
    b = strength(total_ev / HARTREE_EV, UP, LOW, broken)
    return abs(a - b) / ((a + b) / 2)


two_open = asymmetry(100.0)
three_open = max(asymmetry(e) for e in (130.0, 160.0, 200.0, 300.0))
assert two_open < 1e-8 and three_open > 1e-2

# ---- main result: separately integrated rates at several temperatures ----
table = []
for t_ev in (20.0, temperature_ev, 50.0):
    t = t_ev / HARTREE_EV
    f = maxwellian(t)
    ratio = rate(LOW, UP, f, target) / rate(UP, LOW, f, target)
    law = weights[UP] / weights[LOW] * np.exp(-gap / t)
    assert close(ratio, law, 1e-6)
    table.append((t_ev, ratio, law))

thermal = maxwellian(temperature)
q = {(i, j): rate(i, j, thermal, target)
     for i in range(3) for j in range(3) if i != j}
law = weights[UP] / weights[LOW] * np.exp(-gap / temperature)

# ---- de-excitation coefficient from the averaged collision strength ----
split = (levels[THIRD] - levels[UP]) / temperature
upsilon = sum(quad(lambda x: strength(levels[UP] + x * temperature, UP, LOW, target)
                   * np.exp(-x), a, b, epsrel=1e-8, limit=200)[0]
              for a, b in ((0, split), (split, 8), (8, 40)))
assert close(np.sqrt(2 * np.pi / temperature) * upsilon / weights[UP],
             q[UP, LOW], 1e-6)

# ---- other electron distributions: shifted-distribution formula ----
flat_ratio = {}
for m in (2.4, 5.0):
    down = rate(UP, LOW, flattened(m), target)
    flat_ratio[m] = rate(LOW, UP, flattened(m), target) / down
    shifted = rate(UP, LOW, flattened(m, gap), target) / down
    assert close(flat_ratio[m], weights[UP] / weights[LOW] * shifted, 1e-5)
other_max = (rate(LOW, UP, thermal, other_target)
             / rate(UP, LOW, thermal, other_target))
other_flat = (rate(LOW, UP, flattened(5.0), other_target)
              / rate(UP, LOW, flattened(5.0), other_target))
assert close(other_max, law, 1e-6)
assert abs(other_flat / flat_ratio[5.0] - 1) > 1e-3
hot_fraction, hot_ev = 0.01, 100.0
hot = maxwellian(hot_ev / HARTREE_EV)


def with_tail(e):
    return (1 - hot_fraction) * thermal(e) + hot_fraction * hot(e)


tail_ratio = rate(LOW, UP, with_tail, target) / rate(UP, LOW, with_tail, target)
flat_temperature = gap_ev / np.log(weights[UP] / weights[LOW] / flat_ratio[2.4])


# ---- populations by time evolution from the lower level ----
def evolve(n_levels, radiative):
    m = np.zeros((n_levels, n_levels))
    for (i, j), value in q.items():
        if i < n_levels and j < n_levels:
            m[j, i] += density_cm3 * value * RATE_CM3_S
    m[LOW, 1:] += radiative
    duration = 300 / np.min(m[m > 0])
    m -= np.diag(m.sum(axis=0))
    n = expm(m * duration)[:, LOW]
    return n / n[LOW]


def departure(quench, radiative):
    return 1 / (1 + radiative / quench)


quench_rate = density_cm3 * q[UP, LOW] * RATE_CM3_S
b_factor = departure(quench_rate, decay_rate)
boltzmann = weights / weights[LOW] * np.exp(-levels / temperature)
assert np.allclose(evolve(3, 0.0), boltzmann, rtol=1e-5)
population = evolve(2, decay_rate)[UP]
assert close(population, law * b_factor, 1e-5)
population_three = evolve(3, decay_rate)[UP]

# ---- sizes of neglected effects ----
omega_laser = 2 * np.pi * const.c / (laser_um * 1e-6)
field = np.sqrt(2 * laser_w_cm2 * 1e4 / (const.epsilon_0 * const.c))
v_quiver = const.e * field / (const.m_e * omega_laser)
heating = ion_charge * const.m_e * v_quiver**2 / (temperature_ev * const.e)
de_broglie = const.h / np.sqrt(2 * np.pi * const.m_e * temperature_ev * const.e)
degeneracy = density_cm3 * 1e6 * de_broglie**3 / 2
relativity = temperature_ev * const.e / (const.m_e * const.c**2)
shift_ev = 2 * np.pi / 3 * density_cm3 * 1e6 * BOHR**3 * HARTREE_EV
focusing = 1 + ion_charge / (well_radius * temperature)
recoil = const.m_e / (119 * const.atomic_mass)

print(f"photon wavelength: {wavelength_nm} nm; gap: {gap_ev:.3f} eV")
print(f"electron temperature: {temperature_ev} eV = "
      f"{temperature_ev * const.e / const.k:.4g} K")
print(f"gap / temperature: {gap_ev / temperature_ev:.4f}")
print(f"electron density: {density_cm3:.1e} cm^-3")
print(f"radiative decay rate: {decay_rate:.1e} s^-1")
print(f"weights lower, upper, third: {weights.tolist()}")
print(f"third level: {third_level_ev} eV")
print(f"well radius: {well_radius} bohr; depth: {well_depth} hartree")
print(f"rms off-diagonal coupling scale: {coupling_scale} hartree")
for e_ev, (up_s, down_s) in zip(sample_ev, sample_sigma):
    print(f"E={e_ev:.0f} eV: sigma_lu={up_s:.5f}, E'={e_ev-gap_ev:.3f} eV: "
          f"sigma_ul={down_s:.5f} bohr^2")
print(f"sublevel element asymmetry, complex basis: {element_asymmetry:.3f}")
print(f"broken time reversal, two levels open: {two_open:.1e}")
print(f"broken time reversal, three open, largest: {three_open:.3f}")
for t_ev, ratio, predicted in table:
    print(f"T={t_ev:.0f} eV: integrated ratio={ratio:.7f}, law={predicted:.7f}")
print(f"Boltzmann factor at 30 eV: {np.exp(-gap / temperature):.5f}")
print(f"averaged collision strength: {upsilon:.5f}")
print(f"q_lu: {q[LOW, UP] * RATE_CM3_S:.4e} cm^3/s")
print(f"q_ul: {q[UP, LOW] * RATE_CM3_S:.4e} cm^3/s")
print(f"collisional de-excitation rate: {quench_rate:.4e} s^-1")
print(f"density where it equals decay: {decay_rate/(q[UP,LOW]*RATE_CM3_S):.3e} cm^-3")
print(f"departure factor b: {b_factor:.5f}")
print(f"population ratio n_u/n_l: {population:.4e}; Boltzmann: {law:.4e}")
print(f"n_u/n_l with third level included: {population_three:.4e}")
print(f"b with decay cut tenfold by trapping: "
      f"{departure(quench_rate, decay_rate / 10):.5f}")
print(f"classical focusing factor at E'=T, all partial waves, charge {ion_charge}: {focusing:.2f}")
print(f"b if q_ul were larger by that factor (not an estimate for this s-wave model): "
      f"{departure(quench_rate * focusing, decay_rate):.5f}")
print(f"laser: {laser_um} um, {laser_w_cm2:.0e} W/cm^2")
print(f"laser heating / electron relaxation parameter, vacuum field: {heating:.3f}")
print(f"coefficient ratio, trial exponent 2.4: {flat_ratio[2.4]:.5f} "
      f"({100 * (flat_ratio[2.4] / law - 1):+.1f} %)")
print(f"apparent temperature from that ratio: {flat_temperature:.2f} eV")
print(f"coefficient ratio, exponent 5: {flat_ratio[5.0]:.5f}")
print(f"second target: Maxwellian {other_max:.5f}, exponent 5 {other_flat:.5f}")
print(f"ratio with {100*hot_fraction:.0f} % electrons at {hot_ev:.0f} eV: "
      f"{tail_ratio:.5f} ({100 * (tail_ratio / law - 1):+.1f} %)")
print(f"degeneracy parameter n*lambda^3/2: {degeneracy:.2e}")
print(f"temperature / electron rest energy: {relativity:.2e}")
print(f"plasma level shift scale at 1 bohr: {shift_ev:.2e} eV")
print(f"electron / ion mass ratio (119 u): {recoil:.2e}")
print("success")
```

It prints:

```
photon wavelength: 13.5 nm; gap: 91.840 eV
electron temperature: 30.0 eV = 3.481e+05 K
gap / temperature: 3.0613
electron density: 5.0e+18 cm^-3
radiative decay rate: 1.0e+12 s^-1
weights lower, upper, third: [1, 3, 5]
third level: 110.0 eV
well radius: 1.5 bohr; depth: 3.0 hartree
rms off-diagonal coupling scale: 0.8 hartree
E=100 eV: sigma_lu=0.23445, E'=8.160 eV: sigma_ul=0.95775 bohr^2
E=150 eV: sigma_lu=0.02503, E'=58.160 eV: sigma_ul=0.02152 bohr^2
E=300 eV: sigma_lu=0.02080, E'=208.160 eV: sigma_ul=0.00999 bohr^2
sublevel element asymmetry, complex basis: 0.359
broken time reversal, two levels open: 8.7e-16
broken time reversal, three open, largest: 1.069
T=20 eV: integrated ratio=0.0303975, law=0.0303975
T=30 eV: integrated ratio=0.1404750, law=0.1404750
T=50 eV: integrated ratio=0.4779780, law=0.4779780
Boltzmann factor at 30 eV: 0.04682
averaged collision strength: 0.33864
q_lu: 2.3191e-10 cm^3/s
q_ul: 1.6509e-09 cm^3/s
collisional de-excitation rate: 8.2544e+09 s^-1
density where it equals decay: 6.057e+20 cm^-3
departure factor b: 0.00819
population ratio n_u/n_l: 1.1500e-03; Boltzmann: 1.4047e-01
n_u/n_l with third level included: 1.1343e-03
b with decay cut tenfold by trapping: 0.07625
classical focusing factor at E'=T, all partial waves, charge 10: 7.05
b if q_ul were larger by that factor (not an estimate for this s-wave model): 0.05497
laser: 10.6 um, 1e+10 W/cm^2
laser heating / electron relaxation parameter, vacuum field: 0.140
coefficient ratio, trial exponent 2.4: 0.15251 (+8.6 %)
apparent temperature from that ratio: 30.83 eV
coefficient ratio, exponent 5: 0.14487
second target: Maxwellian 0.14047, exponent 5 0.07481
ratio with 1 % electrons at 100 eV: 0.14396 (+2.5 %)
degeneracy parameter n*lambda^3/2: 5.04e-06
temperature / electron rest energy: 5.87e-05
plasma level shift scale at 1 bohr: 4.22e-05 eV
electron / ion mass ratio (119 u): 4.61e-06
success
```
